# Spin contamination of an unrestricted determinant from orbital overlaps, with manganocene: a program that tests the result

```python
# Result under test: for a determinant with na spin-up and nb spin-down orbitals,
#   <S^2> = M(M+1) + deficit,   deficit = nb - sum_ij |S_ij|^2,
# where M = (na-nb)/2 and S_ij is the overlap of up orbital i with down orbital j.
# For na >= nb the deficit measures contamination by spins higher than M.
# Example: high-spin manganocene; hbar = 1, hartree atomic units internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_jacobi
from pyscf import gto, scf, dft

rng = np.random.default_rng(7)
HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]


def overlap_deficit(s_ab):
    return s_ab.shape[1] - np.sum(np.abs(s_ab)**2)


def spin_square_formula(s_ab):
    m = (s_ab.shape[0] - s_ab.shape[1]) / 2
    return m * (m + 1) + overlap_deficit(s_ab)


def spin_weights(s_ab):
    """Weights of all total spins, by projection of the spin-rotated determinant."""
    na, nb = s_ab.shape
    m = (na - nb) / 2
    x, gauss = np.polynomial.legendre.leggauss(na + nb + 2)
    c, s = np.sqrt((1 + x) / 2), np.sqrt((1 - x) / 2)
    rotated = np.array([np.linalg.det(np.block(
        [[ck * np.eye(na), -sk * s_ab], [sk * s_ab.conj().T, ck * np.eye(nb)]])).real
        for ck, sk in zip(c, s)])
    spins = m + np.arange(nb + 1)
    weights = np.array([(2 * j + 1) / 2 * np.sum(
        gauss * rotated * c**(na - nb) * eval_jacobi(k, 0, na - nb, x))
        for k, j in enumerate(spins)])
    return spins, weights


# ---- Test in an explicit Fock space: 4 spatial orbitals, 8 spin orbitals ----
n_orb = 4
raise_1, sign_1, unit_1 = np.array([[0., 0], [1, 0]]), np.diag([1., -1]), np.eye(2)
create = []
for mode in range(2 * n_orb):
    op = np.eye(1)
    for k in range(2 * n_orb):
        op = np.kron(op, sign_1 if k < mode else raise_1 if k == mode else unit_1)
    create.append(op)
up, down = create[:n_orb], create[n_orb:]
s_plus = sum(u @ d.T for u, d in zip(up, down))
s_x, s_y = (s_plus + s_plus.T) / 2, (s_plus - s_plus.T) / 2j
s_z = sum(u @ u.T - d @ d.T for u, d in zip(up, down)) / 2
s_squared = (s_x @ s_x + s_y @ s_y + s_z @ s_z).real
eigenvalues, eigenvectors = np.linalg.eigh(s_squared)
fock_error, weight_error = 0.0, 0.0
for na, nb in [(3, 2), (2, 2), (3, 1), (1, 3), (2, 1)]:
    orbitals = [np.linalg.qr(rng.normal(size=(n_orb, n_orb))
                + 1j * rng.normal(size=(n_orb, n_orb)))[0][:, :n] for n in (na, nb)]
    state = np.zeros(4**n_orb, complex)
    state[0] = 1
    for coeff, ops in zip(orbitals, (up, down)):
        for column in coeff.T:
            state = sum(cp * (op @ state) for cp, op in zip(column, ops))
    s_ab = orbitals[0].conj().T @ orbitals[1]
    direct = np.vdot(state, s_squared @ state).real
    fock_error = max(fock_error, abs(direct - spin_square_formula(s_ab)))
    if na >= nb:
        probability = np.abs(eigenvectors.T @ state)**2
        spins, weights = spin_weights(s_ab)
        exact = np.array([probability[np.abs(eigenvalues - j * (j + 1)) < 1e-6].sum()
                          for j in spins])
        weight_error = max(weight_error, np.max(np.abs(exact - weights)))
        assert 1 - exact[0] <= overlap_deficit(s_ab) / (na - nb + 2) + 1e-10
assert fock_error < 1e-10 and weight_error < 1e-10

# ---- Manganocene: eclipsed, planar rings, rough typical bond lengths ----
mn_c, c_c, c_h = 0.238, 0.142, 0.108  # nm
ring_radius = c_c / (2 * np.sin(np.pi / 5))
ring_height = np.sqrt(mn_c**2 - ring_radius**2)
atoms = [('Mn', (0., 0., 0.))]
for side in (1, -1):
    for k in range(5):
        angle = 2 * np.pi * k / 5
        for element, radius in (('C', ring_radius), ('H', ring_radius + c_h)):
            atoms.append((element, (10 * radius * np.cos(angle),
                          10 * radius * np.sin(angle), 10 * side * ring_height)))
mol = gto.M(atom=atoms, unit='Angstrom', spin=5, verbose=0,
            basis={'Mn': 'def2-svp', 'C': '6-31g', 'H': '6-31g'})
ao_overlap = mol.intor('int1e_ovlp')
labels = mol.ao_labels(fmt=None)
is_mn = np.array([lab[1] == 'Mn' for lab in labels])
is_mn_d = np.array([lab[1] == 'Mn' and 'd' in lab[2] for lab in labels])
is_c_pz = np.array([lab[1] == 'C' and 'p' in lab[2] and lab[3] == 'z' for lab in labels])

hf = scf.UHF(mol).density_fit(auxbasis='def2-universal-jkfit')
hf.conv_tol, hf.conv_tol_grad, hf.max_cycle = 1e-7, 3e-4, 60
guess = np.array(hf.get_init_guess(key='minao'))
d_block = np.ix_(is_mn_d, is_mn_d)
guess[0][d_block] = guess[0][d_block] + guess[1][d_block]  # five d electrons, all up
guess[1][d_block] = 0
hf.kernel(dm0=guess)
assert hf.converged

na, nb = mol.nelec
m_spin = (na - nb) / 2
c_up, c_down = hf.mo_coeff[0][:, :na], hf.mo_coeff[1][:, :nb]
s_ab = c_up.T @ ao_overlap @ c_down
deficit, s2 = overlap_deficit(s_ab), spin_square_formula(s_ab)
spins, weights = spin_weights(s_ab)
s2_projection = np.sum(weights * spins * (spins + 1))
virtual_sum = np.sum((hf.mo_coeff[0][:, na:].T @ ao_overlap @ c_down)**2)
assert abs(weights.sum() - 1) < 1e-8
assert abs(s2_projection - s2) < 1e-6
assert abs(virtual_sum - deficit) < 1e-7
contaminant = weights[1:].sum()
bound = deficit / (2 * (m_spin + 1))
assert contaminant <= bound + 1e-9

# The full double sum survives orbital rotations; pairing by index does not.
index_deficit = nb - np.sum(np.diag(s_ab)**2)
rotation = np.linalg.qr(rng.normal(size=(nb, nb)))[0]
rotated_overlap = c_up.T @ ao_overlap @ (c_down @ rotation)
index_deficit_rotated = nb - np.sum(np.diag(rotated_overlap)**2)
assert abs(overlap_deficit(rotated_overlap) - deficit) < 1e-9
assert abs(index_deficit_rotated - index_deficit) > 0.1

# Corresponding orbitals and their location (Loewdin populations).
left, sigma, right = np.linalg.svd(s_ab)
pair_deficit = 1 - sigma**2
assert abs(pair_deficit.sum() - deficit) < 1e-9
val, vec = np.linalg.eigh(ao_overlap)
root_overlap = (vec * np.sqrt(val)) @ vec.T
population = (root_overlap @ c_down @ right.T)**2
mn_share, pz_share = population[is_mn].sum(0), population[is_c_pz].sum(0)
order = np.argsort(-pair_deficit)
spin_density = np.sum((root_overlap @ c_up)**2, 1) - np.sum((root_overlap @ c_down)**2, 1)
mn_spin = spin_density[is_mn].sum()
assert mn_spin > 4.5

# Flip one unpaired electron, keeping its orbital (the one with no axial L_z coupling).
unpaired = c_up @ left[:, nb:]
d_share = np.mean(np.sum((root_overlap @ unpaired)[is_mn_d]**2, 0))
with mol.with_rinv_origin((0., 0., 0.)):
    l_over_r3 = mol.intor('int1e_prinvxp', comp=3)
l_unpaired = np.array([unpaired.T @ a @ unpaired for a in l_over_r3])
axes = np.linalg.svd(l_unpaired[2])[2]
flipped_orbital = unpaired @ axes[-1]
flip_up = np.hstack([c_up @ left[:, :nb], unpaired @ axes[:-1].T])
flip_down = np.column_stack([c_down, flipped_orbital])
s_flip = flip_up.T @ ao_overlap @ flip_down
flip_deficit = overlap_deficit(s_flip)
flip_spins, flip_weights = spin_weights(s_flip)
assert abs(np.sum(flip_weights * flip_spins * (flip_spins + 1))
           - spin_square_formula(s_flip)) < 1e-6
assert abs(flip_deficit - deficit - 1) < 1e-8
# Ideal case: four up electrons and one down electron in five orthogonal orbitals.
ideal_spins, ideal_weights = spin_weights(np.zeros((4, 1)))
assert np.allclose(ideal_weights, [0.8, 0.2], atol=1e-10)
flip_density = np.array([flip_up @ flip_up.T, flip_down @ flip_down.T])
flip_energy = (hf.energy_tot(dm=flip_density) - hf.e_tot) * HARTREE_EV
quartet_gap = flip_energy / flip_weights[0]
assert flip_energy > 0

# Spin-orbit size: check the integral on a p Gaussian, then use the bare Mn nucleus.
probe = gto.M(atom='H 0 0 0', spin=1, basis={'H': [[1, [1.0, 1.0]]]}, verbose=0)
with probe.with_rinv_origin((0., 0., 0.)):
    probe_l = probe.intor('int1e_prinvxp', comp=3)[2]
inverse_cube = (quad(lambda r: r * np.exp(-2 * r**2), 0, 10)[0]
                / quad(lambda r: r**4 * np.exp(-2 * r**2), 0, 10)[0])
assert abs(np.linalg.norm(probe_l, 2) - inverse_cube) < 1e-4
prefactor = const.fine_structure**2 * mol.atom_charge(0) / 4
so_coupling = prefactor * np.sqrt(np.sum(l_unpaired[:2]**2)) * HARTREE_EV
so_weight = (so_coupling / quartet_gap)**2
so_shift = so_weight * (1.5 * 2.5 - 2.5 * 3.5)
temperature = 350.0
thermal_ev = const.k * temperature / const.e

# Dependence on the orbital model: a PBE Kohn-Sham determinant.
ks = dft.UKS(mol).density_fit(auxbasis='def2-universal-jkfit')
ks.with_df = hf.with_df
ks.xc, ks.grids.level, ks.conv_tol, ks.conv_tol_grad = 'pbe', 0, 1e-6, 2e-3
ks.max_cycle = 50
ks.kernel(dm0=np.array(hf.make_rdm1()))
assert ks.converged
s_ks = ks.mo_coeff[0][:, :na].T @ ao_overlap @ ks.mo_coeff[1][:, :nb]

print(f'Fock-space test, largest error of <S^2>: {fock_error:.1e}')
print(f'Fock-space test, largest error of spin weights: {weight_error:.1e}')
print(f'Mn-C, C-C, C-H distances: {mn_c:.3f}, {c_c:.3f}, {c_h:.3f} nm')
print(f'Mn to ring-plane distance: {ring_height:.4f} nm')
print(f'Basis functions: {mol.nao}; up electrons: {na}; down electrons: {nb}')
print(f'UHF total energy: {hf.e_tot:.5f} hartree')
print(f'Spin population on Mn (Loewdin): {mn_spin:.3f} electrons')
print(f'Mean Mn d share of the unpaired orbitals: {d_share:.4f}')
print(f'Pure-spin value M(M+1): {m_spin * (m_spin + 1):.4f}')
print(f'Sum of all squared up-down overlaps: {np.sum(s_ab**2):.6f}')
print(f'Minority-spin deficit: {deficit:.6f}')
print(f'Majority-spin deficit: {na - np.sum(s_ab**2):.6f}')
print(f'<S^2> from overlaps: {s2:.6f}')
print(f'<S^2> from spin projection: {s2_projection:.6f}')
print(f'Deficit from virtual up orbitals: {virtual_sum:.6f}')
for j, w in zip(spins[:3], weights[:3]):
    print(f'Weight of spin S = {j:.1f}: {w:.4e}')
print(f'Total contaminant weight: {contaminant:.6e}; upper bound: {bound:.6e}')
print(f'Index-paired deficit, canonical orbitals: {index_deficit:.4f}')
print(f'Index-paired deficit after down-orbital rotation: {index_deficit_rotated:.4f}')
print('Largest pair deficits (deficit, Mn share, C p_z share of down orbital):')
for i in order[:8]:
    print(f'  {pair_deficit[i]:.6f}  {mn_share[i]:.3f}  {pz_share[i]:.3f}')
print(f'Deficit-weighted mean Mn share: {pair_deficit @ mn_share / deficit:.3f}')
print(f'Deficit-weighted mean C p_z share: {pair_deficit @ pz_share / deficit:.3f}')
print(f'Spin-flipped determinant, deficit: {flip_deficit:.6f}')
print(f'Spin-flipped determinant, <S^2>: {spin_square_formula(s_flip):.6f}')
print(f'Spin-flipped, quartet and sextet weights: {flip_weights[0]:.5f}, {flip_weights[1]:.5f}')
print(f'Energy of the spin-flipped determinant above UHF: {flip_energy:.3f} eV')
print(f'Estimated gap to the spin-flip quartet (not the lowest quartet): {quartet_gap:.3f} eV')
print(f'Spin-orbit coupling to quartets, bare nucleus: {so_coupling:.4f} eV')
print(f'Estimated spin-orbit quartet weight, unscreened nucleus: {so_weight:.2e}')
print(f'Estimated spin-orbit shift of <S^2>, unscreened nucleus: {so_shift:.2e}')
print(f'Thermal energy at {temperature:.0f} K: {thermal_ev:.4f} eV')
print(f'PBE determinant, minority-spin deficit: {overlap_deficit(s_ks):.6f}')
print(f'PBE determinant, <S^2>: {spin_square_formula(s_ks):.6f}')
print('success')
```

Output:

```
Fock-space test, largest error of <S^2>: 4.0e-15
Fock-space test, largest error of spin weights: 6.2e-16
Mn-C, C-C, C-H distances: 0.238, 0.142, 0.108 nm
Mn to ring-plane distance: 0.2051 nm
Basis functions: 141; up electrons: 50; down electrons: 45
UHF total energy: -1534.03810 hartree
Spin population on Mn (Loewdin): 4.883 electrons
Mean Mn d share of the unpaired orbitals: 0.9650
Pure-spin value M(M+1): 8.7500
Sum of all squared up-down overlaps: 44.993986
Minority-spin deficit: 0.006014
Majority-spin deficit: 5.006014
<S^2> from overlaps: 8.756014
<S^2> from spin projection: 8.756014
Deficit from virtual up orbitals: 0.006014
Weight of spin S = 2.5: 9.9914e-01
Weight of spin S = 3.5: 8.5817e-04
Weight of spin S = 4.5: 4.0744e-07
Total contaminant weight: 8.585809e-04; upper bound: 8.591051e-04
Index-paired deficit, canonical orbitals: 14.8774
Index-paired deficit after down-orbital rotation: 44.4179
Largest pair deficits (deficit, Mn share, C p_z share of down orbital):
  0.001724  0.104  0.874
  0.001011  0.106  0.874
  0.001011  0.106  0.874
  0.000900  0.163  0.834
  0.000900  0.163  0.834
  0.000403  0.662  0.325
  0.000020  0.559  0.004
  0.000009  0.003  0.000
Deficit-weighted mean Mn share: 0.162
Deficit-weighted mean C p_z share: 0.816
Spin-flipped determinant, deficit: 1.006014
Spin-flipped determinant, <S^2>: 4.756014
Spin-flipped, quartet and sextet weights: 0.79920, 0.20051
Energy of the spin-flipped determinant above UHF: 3.372 eV
Estimated gap to the spin-flip quartet (not the lowest quartet): 4.219 eV
Spin-orbit coupling to quartets, bare nucleus: 0.1644 eV
Estimated spin-orbit quartet weight, unscreened nucleus: 1.52e-03
Estimated spin-orbit shift of <S^2>, unscreened nucleus: -7.59e-03
Thermal energy at 350 K: 0.0302 eV
PBE determinant, minority-spin deficit: 0.005919
PBE determinant, <S^2>: 8.755919
success
```
